# Why LDA work functions survive a missing image tail at metal surfaces: a numerical check

```python
"""
Result under test: outside a metal the LDA exchange-correlation (xc) potential
decays exponentially instead of as -1/(4(z-z0)), yet the work function
    Phi = v_es(vacuum) - E_F     (both xc potentials vanish at infinity)
barely feels the distant part of the missing tail, because a small fixed
potential change w(z) gives, to first order,
    dPhi = - integral w(z) f(z) dz,   f = dn/dN (charging profile, norm 1),
and f is tiny far outside the surface.
For jellium also  Phi = 4 pi * integral_outside z n(z) dz - eps(n_bulk).
Symbols: n electron density, v_es electrostatic energy of an electron,
eps energy per electron of the uniform gas, z0 centroid of f (image plane),
depth = distance outside the positive background. Hartree atomic units inside;
each printed value carries its unit.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf.dft import libxc

pi = np.pi
EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD = const.physical_constants["atomic unit of electric field"][0]


def lda_xc(n):
    """Energy per electron and potential: Dirac exchange, PW92 correlation."""
    n = np.maximum(n, 1e-30)
    rs = (3 / (4 * pi * n)) ** (1 / 3)
    x = np.sqrt(rs)
    ex = -0.75 * (3 * n / pi) ** (1 / 3)
    A, a = 0.031091, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    g = 2 * A * (b1 * x + b2 * rs + b3 * x**3 + b4 * rs**2)
    dg = A * (b1 / x + 2 * b2 + 3 * b3 * x + 4 * b4 * rs)
    log = np.log1p(1 / g)
    ec = -2 * A * (1 + a * rs) * log
    dec = -2 * A * a * log + 2 * A * (1 + a * rs) * dg / (g * (g + 1))
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


class Slab:
    """Jellium slab; thickness given in Fermi wavelengths."""

    def __init__(self, rs, wavelengths, cells):
        self.n_bulk = 3 / (4 * pi * rs**3)
        self.kF = (3 * pi**2 * self.n_bulk) ** (1 / 3)
        self.width = wavelengths * 2 * pi / self.kF
        self.h = self.width / cells
        size = cells + 2 * int(30 / self.h)
        self.z = (np.arange(size) - (size - 1) / 2) * self.h
        self.depth = np.abs(self.z) - self.width / 2
        self.inside = self.depth < 0
        self.background = self.n_bulk * self.inside
        self.states = int(2 * wavelengths) + 8
        self.coulomb = -2 * pi * self.h * np.abs(
            self.z[:, None] - self.z[None, :])
        # Thomas-Fermi dielectric matrix at fixed electron number,
        # used only to speed up the self-consistency cycle
        lap = (2 * np.eye(size) - np.eye(size, k=1)
               - np.eye(size, k=-1)) / self.h**2
        k2 = 4 * self.kF / pi * self.inside
        screen = lap + np.diag(k2) - np.outer(k2, k2) / k2.sum()
        self.precondition = np.linalg.solve(screen, lap)

    def fill(self, v, electrons):
        off = np.full(len(v) - 1, -0.5 / self.h**2)
        e, psi = eigh_tridiagonal(1 / self.h**2 + v, off, select="i",
                                  select_range=(0, self.states - 1))
        for m in range(1, self.states + 1):
            fermi = (pi * electrons + e[:m].sum()) / m
            if m == self.states or fermi <= e[m]:
                break
        n = (psi[:, :m] ** 2) @ (fermi - e[:m]) / (pi * self.h)
        return n, fermi, e[m - 1]

    def solve(self, extra_electrons=0.0, added=0.0, start=None):
        """Self-consistent LDA slab with a fixed added potential."""
        electrons = self.background.sum() * self.h + extra_electrons
        if start is None:
            v = -(0.14 + self.kF**2 / 2) / (1 + np.exp(self.depth))
        else:
            v = start.copy()
        vs, gs = [], []
        for _ in range(200):
            n, fermi, top = self.fill(v, electrons)
            v_es = self.coulomb @ (n - self.background)
            v_xc = lda_xc(n)[1]
            residual = v_es + v_xc + added - v
            if np.abs(residual).max() < 3e-9:
                return SimpleNamespace(n=n, fermi=fermi, top=top, v=v,
                                       v_es=v_es, v_xc=v_xc)
            g = self.precondition @ residual
            vs, gs = (vs + [v])[-9:], (gs + [g])[-9:]
            step = 0.6 * g
            if len(gs) > 1:
                dg = np.diff(np.array(gs), axis=0).T
                dv = np.diff(np.array(vs), axis=0).T
                c = np.linalg.lstsq(dg, g, rcond=None)[0]
                step = step - (dv + 0.6 * dg) @ c
            v = v + step
        raise RuntimeError("self-consistency not reached")


# --- xc formula against an independent library
rho = np.array([0.2, 0.03, 0.005, 1e-4])
lib = libxc.eval_xc("lda,pw", rho, spin=0, deriv=1)
assert np.allclose(lda_xc(rho)[0], lib[0], atol=2e-5)
assert np.allclose(lda_xc(rho)[1], lib[1][0], atol=2e-5)

# --- image energy: work done against the force of the induced charge


def image_force(x):
    def ring(r):
        s = np.hypot(r, x)
        sigma = x / (2 * pi * s**3)
        return 2 * pi * r * sigma * x / s**3
    return quad(ring, 0, np.inf)[0]


work = quad(image_force, 4.0, np.inf)[0]
assert abs(work - 1 / (4 * 4.0)) < 1e-6

# --- LDA slab
RS = 2.7
slab = Slab(RS, 8, 480)
h, depth = slab.h, slab.depth
right = slab.z > 0
lda = slab.solve()
phi = -lda.fermi
exc_bulk, vxc_bulk = lda_xc(slab.n_bulk)
eps_bulk = 0.3 * slab.kF**2 + exc_bulk
mu_bulk = slab.kF**2 / 2 + vxc_bulk
edge_rise_theory = mu_bulk - eps_bulk          # n d(eps)/dn

core = np.abs(slab.z) < 2 * pi / slab.kF
bulk_level = lda.v_es[core].mean()
dipole_step = -bulk_level                      # vacuum level is zero
near_edge = right & (np.abs(depth) < 0.6 * h)
edge_rise = lda.v_es[near_edge].mean() - bulk_level
out = right & (depth > 0)
spill = 4 * pi * h * np.sum(depth[out] * lda.n[out])
assert near_edge.sum() == 2
assert abs(lda.v_es[-1]) < 1e-6
# tolerances: finite thickness and grid spacing
assert abs(edge_rise - edge_rise_theory) * EV < 0.08
assert abs(phi - (dipole_step - mu_bulk)) * EV < 0.08
assert abs(phi - (spill - eps_bulk)) * EV < 0.08

thick = Slab(RS, 10, 750)
phi_thick = -thick.solve().fermi
assert abs(phi_thick - phi) * EV < 0.05

# --- exponential decay of the LDA potential
far = right & (depth > 16) & (depth < 22)
decay = -np.polyfit(depth[far], np.log(-lda.v_xc[far]), 1)[0]
decay_theory = 2 / 3 * np.sqrt(-2 * lda.top)
assert abs(decay / decay_theory - 1) < 0.06    # subleading subbands

# --- charging profile and image plane
dN = 1e-4
plus = slab.solve(extra_electrons=dN, start=lda.v)
minus = slab.solve(extra_electrons=-dN, start=lda.v)
f = (plus.n - minus.n) / (2 * dN)
z0 = h * np.sum(np.abs(slab.z) * f) - slab.width / 2
z0_capacitance = (-(plus.fermi - minus.fermi) / (2 * dN) / (2 * pi)
                  - slab.width / 2)
assert abs(z0 - z0_capacitance) < 0.15         # finite thickness

# --- image-shaped potential joined continuously to LDA at z0
vxc_at_z0 = np.interp(z0, depth[right], lda.v_xc[right])
saturation = -4 * vxc_at_z0
x = depth - z0
beyond = x > 0
w_full = np.zeros_like(x)
w_full[beyond] = (np.expm1(-saturation * x[beyond]) / (4 * x[beyond])
                  - lda.v_xc[beyond])
shallower = beyond & (w_full >= 0)
crossing = depth[shallower].max() if shallower.any() else z0
w_tail = np.where(depth > crossing + h / 2, w_full, 0.0)

full = slab.solve(added=w_full, start=lda.v)
tail = slab.solve(added=w_tail, start=lda.v)
up = slab.solve(added=0.1 * w_full, start=lda.v)
down = slab.solve(added=-0.1 * w_full, start=lda.v)
shift_full = -full.fermi - phi
shift_tail = -tail.fermi - phi
first_full = -h * np.sum(w_full * f)
first_tail = -h * np.sum(w_tail * f)
slope = -(up.fermi - down.fermi) / 0.2
assert abs(slope - first_full) < 0.02 * h * np.sum(np.abs(w_full * f))
assert abs(shift_tail - first_tail) < 0.2 * abs(first_tail) + 1e-6
assert abs(shift_tail) < 0.2 * np.abs(w_tail).max()
weight_tail = h * np.sum(f[depth > crossing])
spill_tail = 4 * pi * h * np.sum((depth * lda.n)[right & (depth > crossing)])

# --- ionic cores: stabilized jellium
stable = slab.solve(added=-edge_rise_theory * slab.inside, start=lda.v)
phi_stable = -stable.fermi

# --- barrier of a dielectric film under field, where the shape matters
barrier, permittivity, mass = 2.5 / EV, 4.0, 0.2
field = 5e8 / FIELD
grid = np.linspace(0.5, 60, 200001)
lowering = -np.max(-1 / (4 * permittivity * grid) - field * grid)
assert abs(lowering - np.sqrt(field / permittivity)) < 1e-7


def wkb_exponent(image):
    c = image / (4 * permittivity)
    root = np.sqrt(barrier**2 - 4 * field * c)
    a, b = (barrier - root) / (2 * field), (barrier + root) / (2 * field)

    def integrand(t):                          # smooth at turning points
        y = a + (b - a) * np.sin(t) ** 2
        height = barrier - field * y - (c / y if image else 0.0)
        return (np.sqrt(2 * mass * max(height, 0.0))
                * (b - a) * np.sin(2 * t))
    return 2 * quad(integrand, 0, pi / 2, limit=200)[0], b


g_plain, exit_plain = wkb_exponent(0)
g_image, _ = wkb_exponent(1)
closed = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * field)
assert abs(g_plain / closed - 1) < 1e-6
assert g_image < g_plain

kT = const.k * 300 / const.e / EV
thermal = pi**2 / 12 * kT**2 / (slab.kF**2 / 2)
atoms_m3 = slab.n_bulk / 2 / (NM * 1e-9) ** 3
mass_density = atoms_m3 * 200.6 * const.atomic_mass / 1000
dipole_density = 0.1 * const.epsilon_0 / const.e * 1e-9


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("density parameter r_s", RS, "bohr", 2)
show("implied mercury mass density (2 electrons/atom)", mass_density, "g/cm3", 1)
show("slab thickness", slab.width * NM, "nm")
show("grid spacing", h * NM, "nm", 4)
show("bulk Fermi kinetic energy", slab.kF**2 / 2 * EV, "eV")
show("bulk LDA xc potential", vxc_bulk * EV, "eV")
show("bulk chemical potential from mean v_es", mu_bulk * EV, "eV")
show("uniform-gas energy per electron", eps_bulk * EV, "eV")
show("LDA work function, slab", phi * EV, "eV")
show("LDA work function, slab", phi, "hartree", 5)
show("LDA work function, thicker finer slab", phi_thick * EV, "eV")
show("electrostatic step bulk to vacuum", dipole_step * EV, "eV")
show("step minus bulk chemical potential", (dipole_step - mu_bulk) * EV, "eV")
show("v_es rise bulk to edge, slab", edge_rise * EV, "eV")
show("v_es rise bulk to edge, force balance", edge_rise_theory * EV, "eV")
show("spill moment term 4 pi int z n", spill * EV, "eV")
show("spill moment minus energy per electron", (spill - eps_bulk) * EV, "eV")
show("LDA v_xc decay rate, measured", decay / NM, "1/nm", 2)
show("LDA v_xc decay rate, from top subband", decay_theory / NM, "1/nm", 2)
show("image plane z0 from charging profile", z0 * NM, "nm", 4)
show("image plane z0 from capacitance", z0_capacitance * NM, "nm", 4)
for d in (0.3, 0.5, 1.0):
    s = d / NM
    v_here = np.interp(s, depth[right], lda.v_xc[right])
    show(f"LDA v_xc at {d} nm from edge", v_here * EV, "eV", 4)
    show(f"image law at {d} nm from edge", -EV / (4 * (s - z0)), "eV", 4)
show("inner cut of the correction (image plane if no crossing)", crossing * NM, "nm")
show("largest correction |w| beyond the cut", np.abs(w_tail).max() * EV, "eV")
show("charging weight beyond the cut", 100 * weight_tail, "percent")
show("spill moment beyond the cut", spill_tail * EV, "eV", 4)
show("work function shift, correction beyond the cut", shift_tail * EV * 1000, "meV")
show("first-order shift, correction beyond the cut", first_tail * EV * 1000, "meV")
show("work function shift, full reshaping", shift_full * EV * 1000, "meV", 1)
show("first-order shift, full reshaping", first_full * EV * 1000, "meV", 1)
show("small-change slope, full reshaping", slope * EV * 1000, "meV", 1)
show("work function, stabilized jellium", phi_stable * EV, "eV")
show("ionic-core effect on work function", (phi_stable - phi) * EV, "eV")
show("thermal shift of bulk Fermi level at 300 K", thermal * EV * 1000, "meV")
show("dipole density for 0.1 eV shift", dipole_density, "e nm per nm2", 5)
show("film barrier", barrier * EV, "eV", 2)
show("film optical permittivity", permittivity, "(relative)", 1)
show("film tunnelling mass", mass, "electron masses", 2)
show("film field", field * FIELD / 1e8, "MV/cm", 1)
show("image lowering of film barrier", lowering * EV, "eV")
show("tunnel exit without image", exit_plain * NM, "nm", 2)
show("WKB exponent without image", g_plain, "(pure number)", 2)
show("WKB exponent with image", g_image, "(pure number)", 2)
show("tunnelling gain from unsaturated image law, one electrode", np.exp(g_plain - g_image), "times", 1)
print("verified")
```

Output:

```
density parameter r_s: 2.70 bohr
implied mercury mass density (2 electrons/atom): 13.6 g/cm3
slab thickness: 3.742 nm
grid spacing: 0.0078 nm
bulk Fermi kinetic energy: 6.874 eV
bulk LDA xc potential: -7.386 eV
bulk chemical potential from mean v_es: -0.512 eV
uniform-gas energy per electron: -1.552 eV
LDA work function, slab: 3.487 eV
LDA work function, slab: 0.12816 hartree
LDA work function, thicker finer slab: 3.493 eV
electrostatic step bulk to vacuum: 2.977 eV
step minus bulk chemical potential: 3.489 eV
v_es rise bulk to edge, slab: 1.035 eV
v_es rise bulk to edge, force balance: 1.040 eV
spill moment term 4 pi int z n: 1.942 eV
spill moment minus energy per electron: 3.493 eV
LDA v_xc decay rate, measured: 7.10 1/nm
LDA v_xc decay rate, from top subband: 6.99 1/nm
image plane z0 from charging profile: 0.0697 nm
image plane z0 from capacitance: 0.0694 nm
LDA v_xc at 0.3 nm from edge: -0.9272 eV
image law at 0.3 nm from edge: -1.5629 eV
LDA v_xc at 0.5 nm from edge: -0.2304 eV
image law at 0.5 nm from edge: -0.8365 eV
LDA v_xc at 1.0 nm from edge: -0.0066 eV
image law at 1.0 nm from edge: -0.3869 eV
inner cut of the correction (image plane if no crossing): 0.070 nm
largest correction |w| beyond the cut: 0.606 eV
charging weight beyond the cut: 40.251 percent
spill moment beyond the cut: 1.1631 eV
work function shift, correction beyond the cut: 63.429 meV
first-order shift, correction beyond the cut: 59.048 meV
work function shift, full reshaping: 63.4 meV
first-order shift, full reshaping: 59.0 meV
small-change slope, full reshaping: 59.0 meV
work function, stabilized jellium: 3.764 eV
ionic-core effect on work function: 0.276 eV
thermal shift of bulk Fermi level at 300 K: 0.080 meV
dipole density for 0.1 eV shift: 0.00553 e nm per nm2
film barrier: 2.50 eV
film optical permittivity: 4.0 (relative)
film tunnelling mass: 0.20 electron masses
film field: 5.0 MV/cm
image lowering of film barrier: 0.424 eV
tunnel exit without image: 5.00 nm
WKB exponent without image: 24.15 (pure number)
WKB exponent with image: 23.01 (pure number)
tunnelling gain from unsaturated image law, one electrode: 3.1 times
verified
```
